# Relaxation-rate density of the square-root stretched exponential and its finite sums: verification in Python

```python
# Result under test:
#   exp(-sqrt(t/tau)) = integral_0^inf rho(k) exp(-k t) dk,
#   rho(k) = exp(-1/(4 k tau)) / (2 sqrt(pi tau) k^(3/2)).
# t: time, tau: time constant of the stretched decay, k: relaxation rate,
# rho: density of rates. The mathematical tests use tau = 1, so that k
# stands for k*tau and t for t/tau. The example uses practical units.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, erfc, erfinv


def rho(k):
    return np.exp(-0.25 / k) / (2 * np.sqrt(np.pi) * k**1.5)


def decay(t):
    return np.exp(-np.sqrt(t))


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# --- inverse Laplace transform from its definition (vertical line) ---
def vertical_line(k):
    c = 1.0 / k                       # any positive abscissa is allowed
    v = np.linspace(0.0, 60.0, 400001)  # imaginary part of s is v^2
    s = c + 1j * v**2
    return simpson(np.real(np.exp(s * k - np.sqrt(s))) * 2 * v, x=v) / np.pi


def cut_integral(k):
    f = lambda u: np.exp(-k * u) * np.sin(np.sqrt(u)) / np.pi
    return quad(f, 0, 60 / k, limit=500, epsabs=1e-12, epsrel=1e-11)[0]


line_errors = []
for k in (0.05, 1 / 6, 0.5, 2.0, 5.0):
    line = vertical_line(k)
    line_errors.append(abs(line / rho(k) - 1))
    assert close(line, rho(k), 1e-6)
    assert close(cut_integral(k), line, 1e-6)


# --- the large arc that closes the contour must vanish ---
def upper_arc(radius, k=1.0, c=1.0):
    theta = np.linspace(np.arccos(c / radius), np.pi, 200001)
    s = radius * np.exp(1j * theta)
    root = np.sqrt(radius) * np.exp(0.5j * theta)
    return abs(simpson(np.exp(s * k - root) * 1j * s, x=theta))


arcs = [upper_arc(r) for r in (100.0, 400.0, 1600.0)]
assert arcs[0] > arcs[1] > arcs[2] and arcs[2] < 1e-9

# --- Gaussian cosine integral used to evaluate the cut integral ---
for k, a in ((0.5, 1.0), (2.0, 3.0)):
    g = quad(lambda v: np.exp(-k * v * v) * np.cos(a * v), 0, 12)[0]
    assert close(g, 0.5 * np.sqrt(np.pi / k) * np.exp(-a * a / (4 * k)), 1e-8)


# --- forward transform by quadrature over x = ln k ---
def log_quad(f, upper=70.0):
    edges = [-7.5] + [e for e in (-3.0, 0.0, 5.0, 15.0) if e < upper] + [upper]
    return sum(quad(lambda x: np.exp(x) * f(np.exp(x)), a, b, limit=300,
                    epsabs=1e-14, epsrel=1e-11)[0]
               for a, b in zip(edges[:-1], edges[1:]))


forward_errors = []
for t in (0.0, 1e-4, 1e-2, 1.0, 10.0, 100.0):
    value = log_quad(lambda k: rho(k) * np.exp(-k * t))
    forward_errors.append(abs(value / decay(t) - 1))
    assert close(value, decay(t), 1e-8)

# same transform in the variable y, k = 1/(4 y^2)
for t in (0.1, 1.0, 10.0):
    value = quad(lambda y: np.exp(-y * y - t / (4 * y * y)) if y > 0 else 0.0,
                 0, 12, limit=300, epsabs=1e-13)[0] * 2 / np.sqrt(np.pi)
    assert close(value, decay(t), 1e-8)


# --- cumulative weight, maxima, median, moments ---
def weight_below(k):
    return erfc(0.5 / np.sqrt(k))


for k in (0.1, 1.0, 10.0, 1e4):
    assert close(log_quad(rho, np.log(k)), weight_below(k), 1e-8)

peak = minimize_scalar(lambda k: -rho(k), bounds=(0.01, 2),
                       method="bounded", options={"xatol": 1e-9}).x
log_peak = minimize_scalar(lambda k: -k * rho(k), bounds=(0.01, 5),
                           method="bounded", options={"xatol": 1e-9}).x
assert close(peak, 1 / 6, 1e-5) and close(log_peak, 0.5, 1e-5)
median = brentq(lambda x: log_quad(rho, x) - 0.5, -2, 3)
median = np.exp(median)
assert close(median, 1 / (4 * erfinv(0.5)**2), 1e-7)
mean_time = log_quad(lambda k: rho(k) / k)
area = quad(lambda r: 2 * r * np.exp(-r), 0, 60)[0]  # decay area, t = r^2
assert close(mean_time, 2.0, 1e-8) and close(area, 2.0, 1e-8)


def cut_mean_rate(K):
    return np.sqrt(K / np.pi) * np.exp(-0.25 / K) - 0.5 * weight_below(K)


for K in (1.0, 1e2, 1e6):
    assert close(log_quad(lambda k: k * rho(k), np.log(K)),
                 cut_mean_rate(K), 1e-8)

# density of relaxation times T = 1/k, tested through its own transform
for t in (0.5, 5.0):
    # T = q^2 removes the integrable singularity at T = 0
    value = quad(lambda q: np.exp(-q * q / 4 - t / q**2) / np.sqrt(np.pi)
                 if q > 0 else 0.0, 0, 25, limit=300, epsabs=1e-13)[0]
    assert close(value, decay(t), 1e-8)


# --- finite sums of exponentials on a logarithmic grid of rates ---
def exponentials(per_decade):
    k = 10.0**(np.arange(-3 * per_decade, 8 * per_decade + 1) / per_decade)
    return k, np.log(10) / per_decade * k * rho(k)


times = np.logspace(-4, 2, 601)
sum_table = []
for n in (1, 2, 4, 8):
    k, w = exponentials(n)
    difference = np.exp(-np.outer(times, k)) @ w - decay(times)
    sum_table.append((n, len(k), np.max(abs(difference)),
                      np.max(abs(difference) / decay(times))))
for col in (2, 3):
    errors = [row[col] for row in sum_table]
    assert all(a > b for a, b in zip(errors[:-1], errors[1:]))
assert sum_table[-1][3] < 1e-8

print("DENSITY (tau = 1)")
print(f"vertical-line integral, max relative error: {max(line_errors):.1e}")
print("closing arc, radius 100, 400, 1600: "
      + ", ".join(f"{a:.1e}" for a in arcs))
print(f"forward transform, max relative error: {max(forward_errors):.1e}")
print(f"rate at maximum of rho: {peak:.4f} /tau")
print(f"rate at maximum of k*rho: {log_peak:.4f} /tau")
print(f"median rate: {median:.4f} /tau")
print(f"mean relaxation time: {mean_time:.4f} tau")
print("SUMS OF EXPONENTIALS, t/tau from 1e-4 to 100, k*tau from 1e-3 to 1e8")
for n, count, e_abs, e_rel in sum_table:
    print(f"{n} per decade, {count} terms: max abs error {e_abs:.1e}, "
          f"max relative error {e_rel:.1e}")

# --- worked example: short-circuited polar polymer film ---
thickness_nm, voltage, temperature = 1000.0, 1.0, 320.0
strength, eps_fast, tau = 6.0, 3.0, 0.010      # tau in s
poling_time = 1.0                              # s
field = voltage / (thickness_nm * 1e-9)        # V/m
P0 = const.epsilon_0 * strength * field * 100  # uC/cm2


def current(t):                                # uA/cm2, t in s
    return P0 * decay(t / tau) / (2 * np.sqrt(t * tau))


print("EXAMPLE (rough round inputs)")
print(f"film {thickness_nm:.0f} nm, {voltage:.0f} V, {temperature:.0f} K, "
      f"field {field * 1e-8:.3f} MV/cm")
print(f"relaxation strength {strength:.0f}, fast permittivity {eps_fast:.0f}, "
      f"tau {tau * 1e3:.0f} ms, poling {poling_time:.0f} s")
print(f"initial relaxing polarization: {P0:.4e} uC/cm2")
k, w = exponentials(8)
for t in (0.001, 0.010, 0.100):
    P = P0 * decay(t / tau)
    P_sum = P0 * np.sum(w * np.exp(-k * t / tau))
    J_sum = P0 * np.sum(w * k / tau * np.exp(-k * t / tau))
    dt = 1e-4 * t
    slope = -P0 * (decay((t + dt) / tau) - decay((t - dt) / tau)) / (2 * dt)
    assert close(P_sum, P, 1e-8)
    assert close(J_sum, current(t), 1e-7) and close(slope, current(t), 1e-6)
    print(f"t = {t * 1e3:.0f} ms: P {P:.4e}, from sum {P_sum:.4e} uC/cm2; "
          f"J {current(t):.4e}, from sum {J_sum:.4e} uA/cm2")
bounds = np.array([10.0, 100.0, 1000.0, 1e4])  # rates in 1/s
cumulative = np.concatenate(([0.0], weight_below(bounds * tau), [1.0]))
names = ("below 10", "10 to 100", "100 to 1000", "1000 to 10000",
         "above 10000")
for name, share in zip(names, np.diff(cumulative)):
    print(f"share of polarization with rate {name} 1/s: {100 * share:.2f} %")
print(f"median rate {median / tau:.1f} 1/s, "
      f"mean relaxation time {mean_time * tau * 1e3:.1f} ms")

# --- size of what the model leaves out, at t = 100 ms where t matters ---
t = 0.100
phi = decay(t / tau)
beta_other = 0.55
beta_change = np.exp(-(t / tau)**beta_other) / phi - 1


def wlf_tau(T, T_glass=305.0, tau_glass=100.0):
    d = T - T_glass
    return tau_glass * 10**(-17.44 * d / (51.6 + d))


tau_ratio = wlf_tau(temperature + 0.1) / wlf_tau(temperature)
temperature_change = decay(t / (tau * tau_ratio)) / phi - 1
conductivity = 1e-11                           # S/m
ionic = conductivity * field * 100             # uA/cm2
unpoled = decay((t + poling_time) / tau) / phi
k_max = 1e12                                   # 1/s
lost_weight = erf(0.5 / np.sqrt(k_max * tau))
area_m2, resistance = 1e-6, 50.0
rc = resistance * const.epsilon_0 * (eps_fast + strength) * area_m2 \
    / (thickness_nm * 1e-9)
dipole = 2.0 * 1e-21 / const.c                 # 2 debye in C m
# the Langevin function at small x loses many digits by cancellation,
# so it is evaluated with 40 digits
with mp.workdps(40):
    x = mp.mpf(float(dipole * field / (const.k * temperature)))
    saturation = float(1 - 3 * (mp.coth(x) - 1 / x) / x)
assert close(saturation, float(x)**2 / 15, 1e-3)
breakdown = 1.0                                # MV/cm, rough

print("NEGLECTED EFFECTS (rough inputs)")
print(f"exponent {beta_other} instead of 0.50: P(100 ms) changes by "
      f"{100 * beta_change:.1f} %")
print(f"WLF time at 320 K (glass transition 305 K, 100 s there): "
      f"{wlf_tau(temperature) * 1e3:.1f} ms")
print(f"0.1 K warmer: tau changes by {100 * (tau_ratio - 1):.1f} %, "
      f"P(100 ms) by {100 * temperature_change:.1f} %")
print(f"ionic current bound at {conductivity / 100:.0e} S/cm: "
      f"{ionic:.2e} uA/cm2")
print(f"  relative to J at 10 ms: {100 * ionic / current(0.01):.1f} %, "
      f"at 100 ms: {100 * ionic / current(t):.1f} %")
print(f"incomplete poling lowers P(100 ms) by {100 * unpoled:.3f} %")
print(f"weight above highest molecular rate {k_max:.0e} 1/s: "
      f"{lost_weight:.1e}")
print(f"mean rate cut there: {cut_mean_rate(k_max * tau) / tau:.2e} 1/s")
print(f"RC time ({resistance:.0f} ohm, {area_m2 * 1e4:.2f} cm2): "
      f"{rc * 1e9:.2f} ns, fall of P in that time at zero field: "
      f"{100 * (1 - decay(rc / tau)):.3f} %")
print(f"dipole saturation (2 debye): {saturation:.1e} of the response")
print(f"field / breakdown field of {breakdown:.0f} MV/cm: "
      f"{field * 1e-8 / breakdown:.3f}")
print("OK")
```

It prints:

```
DENSITY (tau = 1)
vertical-line integral, max relative error: 8.9e-16
closing arc, radius 100, 400, 1600: 2.3e-03, 2.0e-06, 1.4e-12
forward transform, max relative error: 3.3e-16
rate at maximum of rho: 0.1667 /tau
rate at maximum of k*rho: 0.5000 /tau
median rate: 1.0991 /tau
mean relaxation time: 2.0000 tau
SUMS OF EXPONENTIALS, t/tau from 1e-4 to 100, k*tau from 1e-3 to 1e8
1 per decade, 12 terms: max abs error 3.7e-02, max relative error 1.1e+00
2 per decade, 23 terms: max abs error 8.3e-04, max relative error 3.7e-01
4 per decade, 45 terms: max abs error 1.4e-07, max relative error 1.3e-03
8 per decade, 89 terms: max abs error 3.8e-15, max relative error 1.4e-11
EXAMPLE (rough round inputs)
film 1000 nm, 1 V, 320 K, field 0.010 MV/cm
relaxation strength 6, fast permittivity 3, tau 10 ms, poling 1 s
initial relaxing polarization: 5.3125e-03 uC/cm2
t = 1 ms: P 3.8723e-03, from sum 3.8723e-03 uC/cm2; J 6.1226e-01, from sum 6.1226e-01 uA/cm2
t = 10 ms: P 1.9544e-03, from sum 1.9544e-03 uC/cm2; J 9.7718e-02, from sum 9.7718e-02 uA/cm2
t = 100 ms: P 2.2487e-04, from sum 2.2487e-04 uC/cm2; J 3.5556e-03, from sum 3.5556e-03 uA/cm2
share of polarization with rate below 10 1/s: 2.53 %
share of polarization with rate 10 to 100 1/s: 45.42 %
share of polarization with rate 100 to 1000 1/s: 34.36 %
share of polarization with rate 1000 to 10000 1/s: 12.06 %
share of polarization with rate above 10000 1/s: 5.64 %
median rate 109.9 1/s, mean relaxation time 20.0 ms
NEGLECTED EFFECTS (rough inputs)
exponent 0.55 instead of 0.50: P(100 ms) changes by -32.0 %
WLF time at 320 K (glass transition 305 K, 100 s there): 11.8 ms
0.1 K warmer: tau changes by -4.6 %, P(100 ms) by -7.2 %
ionic current bound at 1e-13 S/cm: 1.00e-03 uA/cm2
  relative to J at 10 ms: 1.0 %, at 100 ms: 28.1 %
incomplete poling lowers P(100 ms) by 0.066 %
weight above highest molecular rate 1e+12 1/s: 5.6e-06
mean rate cut there: 5.64e+06 1/s
RC time (50 ohm, 0.01 cm2): 3.98 ns, fall of P in that time at zero field: 0.063 %
dipole saturation (2 debye): 1.5e-07 of the response
field / breakdown field of 1 MV/cm: 0.010
OK
```
